\section*{Overlap of silicon augmentation spheres: leading estimate and first correction}

\section{Definitions and conventions}

In the projector augmented-wave (PAW) method a valence wave function is represented by a smooth function plus corrections centred on the atoms. The corrections restore the rapid oscillations near each nucleus, and each is confined to an augmentation sphere around its atom. The method is simplest when the spheres do not overlap, because every point then receives a correction from at most one atom. If neighbouring spheres do overlap, the first question is how large the shared region is.

Let two spheres have equal radius $R$ and centres a distance $d$ apart, with $R<d<2R$. They share a lens of volume $V_{\rm l}$. The overlap share is defined per neighbour pair, relative to the volume of one sphere:
\begin{equation}
f=\frac{V_{\rm l}}{V_{\rm s}},\qquad V_{\rm s}=\frac{4\pi R^3}{3}.
\end{equation}
Two dimensionless variables are useful,
\begin{equation}
x=\frac{d}{2R},\qquad \delta=1-x .
\end{equation}
Touching spheres have $\delta=0$, so weak overlap means $\delta\ll1$. Lengths are in angstrom. The spheres are sharp and, until thermal motion is introduced, the atoms are at rest.

The example is silicon with $R=1.30$ and $d=2.35$, for which $x=0.90385$ and $\delta=0.09615$.

\section{The lens volume}

Put one centre at $z=0$ and the other at $z=d$. By symmetry the plane $z=d/2$ cuts the lens into two equal caps. The cap with $z>d/2$ belongs to the surface of the first sphere, and its height is
\begin{equation}
h=R-\frac d2=R(1-x)=R\delta .
\end{equation}
A slice of this cap at height $z$ is a disc of area $\pi(R^2-z^2)$. Therefore
\begin{align}
V_{\rm l}&=2\pi\int_{d/2}^{R}(R^2-z^2)\,dz\\
&=2\pi\left[R^2\left(R-\frac d2\right)-\frac13\left(R^3-\frac{d^3}{8}\right)\right]\\
&=\frac{\pi}{12}\left(16R^3-12R^2d+d^3\right).
\end{align}
The bracket has a double zero at $d=2R$, as multiplication confirms:
\begin{align}
(2R-d)^2(4R+d)&=(4R^2-4Rd+d^2)(4R+d)\\
&=16R^3-12R^2d+d^3 ,
\end{align}
where the terms $-4Rd^2$ and $+4Rd^2$ cancel. Now insert $d=2Rx$:
\begin{equation}
V_{\rm l}=\frac{\pi}{12}\,4R^2(1-x)^2\,2R(2+x)
=\frac{2\pi R^3}{3}(1-x)^2(2+x).
\end{equation}
Division by $V_{\rm s}$ gives
\begin{equation}
f=\frac{(1-x)^2(2+x)}{2}. \label{eq:f}
\end{equation}

\section{Weak overlap and its first correction}

Since $x=1-\delta$, the factor $2+x$ equals $3-\delta$, and
\begin{equation}
f=\frac{\delta^2(3-\delta)}2=\frac32\,\delta^2\left(1-\frac{\delta}{3}\right). \label{eq:asym}
\end{equation}
The leading estimate is $3\delta^2/2$, and the first correction reduces it by the fraction $\delta/3$. The expansion ends there, because $f$ is a cubic polynomial in $\delta$.

Both terms have a geometric origin. At depth $t=R-z$ below the top of a cap, the disc area is
\begin{equation}
\pi\left[R^2-(R-t)^2\right]=\pi(2Rt-t^2).
\end{equation}
The first term describes a paraboloid. Integrated from $0$ to $h$ it gives $\pi Rh^2$ per cap: the height contributes one power of $h$ and the disc area another. The second term accounts for the sphere curving inward faster than the paraboloid, and it removes $\pi h^3/3$ per cap.

For silicon the leading estimate is
\begin{equation}
\frac32(0.09615)^2=0.01387,
\end{equation}
or 1.39 percent. The correction factor is $1-0.09615/3=0.968$, so
\begin{equation}
f=0.01387\times0.968=0.0134 .
\end{equation}
Each neighbour pair thus overlaps by about 1.3 percent of one sphere's volume. In absolute terms, the lens has volume $0.1235$ \AA$^3$ and the sphere $9.203$ \AA$^3$. The leading estimate alone is too high by 3.3 percent of $f$.

The same geometry can be described by a linear overlap,
\begin{equation}
\frac{2R-d}{d}=\frac{1-x}{x}=\frac{\delta}{1-\delta},
\end{equation}
which is 10.6 percent here. The linear measure is of first order in $\delta$ and the volume share of second order, so a quoted overlap is meaningful only together with its definition.

\subsection*{The opposite limit}

Expanding Eq.~(\ref{eq:f}) in powers of $x$ gives
\begin{equation}
f=\frac{(1-2x+x^2)(2+x)}2=1-\frac{3x}{2}+\frac{x^3}{2}.
\end{equation}
Coincident spheres have $f=1$, as they must. For small separation the loss is linear in $x$, and there is no quadratic term. This limit lies outside the range $R<d$ used for bonded atoms. Its linear truncation $1-3x/2$ is already negative for $x>2/3$, so it is useless for silicon, where $\delta$ is the proper small parameter.

\section{Sensitivity to the radius}

Take the logarithm of Eq.~(\ref{eq:f}) and differentiate:
\begin{equation}
\frac{d\ln f}{dx}=-\frac{2}{1-x}+\frac1{2+x}
=-\frac{3(1+x)}{(1-x)(2+x)} .
\end{equation}
At fixed $d$, $x$ is proportional to $1/R$, so $dx/d\ln R=-x$. Hence
\begin{equation}
S=\frac{d\ln f}{d\ln R}=\frac{3x(1+x)}{(1-x)(2+x)}
=\frac{3(1-\delta)(2-\delta)}{\delta(3-\delta)} .
\end{equation}
For weak overlap, factor out $2/\delta$ and keep first-order terms:
\begin{equation}
S\simeq\frac2\delta\left(1-\delta-\frac\delta2+\frac\delta3\right)
=\frac2\delta-\frac73 .
\end{equation}
This gives $20.80-2.33=18.47$, beside the full value $18.49$. The divergence at small $\delta$ reflects the fact that $f$ itself vanishes at contact, so a fixed change of radius becomes a large relative change of $f$.

A radius quoted as 1.30 may be uncertain by 0.005, which is 0.38 percent. Multiplied by $S$, this changes $f$ by about 7 percent of its value, or 0.1 percentage point. That is why the result is summarized as 1.3 percent. Further digits given elsewhere hold for $R$ taken as exactly 1.30 and serve to compare one calculated number with another. For larger changes the linear rule is inadequate. With $d$ held at 2.35, $f$ is 0.53 percent for $R=1.25$ and 2.41 percent for $R=1.35$.

\section{From one pair to the crystal}

In the diamond structure a nearest neighbour is displaced by $(a/4)(1,1,1)$, where $a$ is the cubic lattice constant. Thus $d=\sqrt3\,a/4$ and
\begin{equation}
a=\frac{4d}{\sqrt3}=5.427 .
\end{equation}
The cubic cell has eight atoms. Each has four bonds, and each bond is shared by two atoms, so there are $8\times4/2=16$ lenses per cell.

Second neighbours are $a/\sqrt2=3.838$ apart. This exceeds $2R=2.60$, so only nearest neighbours overlap. A point inside three spheres would require three atoms that are all nearest neighbours of one another. Two neighbours of the same atom are, however, second neighbours of each other, so no such triple exists and the lenses are disjoint. Three different percentages follow:
\begin{enumerate}
\item One atom shares $4f=5.37$ percent of its sphere with its four neighbours.
\item Summed over the crystal, the lenses amount to $16V_{\rm l}/(8V_{\rm s})=2f$, or about 2.7 percent of the summed sphere volume.
\item The doubly covered part of the crystal is $16V_{\rm l}/a^3=1.24$ percent of its total volume.
\end{enumerate}
The third number is close to $f$ only because $a^3$ happens to be near $16V_{\rm s}$ for this radius.

The count was tested on a periodic cell with 121 grid points along each edge. The fraction of points inside two spheres was 1.233 percent, against 1.237 percent from the formula, and no point lay inside more than two. The part covered by at least one sphere is $(8V_{\rm s}-16V_{\rm l})/a^3=44.82$ percent, and the grid gave the same figure.

\section{Thermal motion of the bond}

Let the bond length be $d+s$, where $s$ has zero mean and a Gaussian distribution of variance $\sigma^2$. The mean bond length is held at $d$, so thermal expansion is left out. The derivatives of the lens volume are
\begin{equation}
V_{\rm l}'=-\pi\left(R^2-\frac{d^2}{4}\right),\qquad
V_{\rm l}''=\frac{\pi d}{2},\qquad V_{\rm l}'''=\frac\pi2 .
\end{equation}
The two surfaces meet in a circle of radius 0.556, and the first derivative is minus the area of the disc it bounds. Because $V_{\rm l}$ is cubic in $d$,
\begin{equation}
V_{\rm l}(d+s)=V_{\rm l}+V_{\rm l}'s+\frac{\pi d}{4}s^2+\frac{\pi}{12}s^3 .
\end{equation}
The odd powers average to zero, leaving
\begin{equation}
\langle V_{\rm l}\rangle=V_{\rm l}+\frac{\pi d\sigma^2}{4}. \label{eq:thermal}
\end{equation}
This requires that separation of the spheres, at $s=2R-d=0.25$, be very rare. Beyond that point the true overlap is zero while the cubic is not.

The size of $\sigma$ can be estimated by treating the bond as a harmonic oscillator with one vibrational quantum $E=\hbar\omega$ and reduced mass $\mu=M/2$, where $M$ is the silicon mass. Its mean thermal energy is
\begin{equation}
E\left(\frac12+\frac1{e^{E/kT}-1}\right)=\frac E2\coth\frac{E}{2kT}.
\end{equation}
Half of this is potential energy, so
\begin{equation}
\frac12\mu\omega^2\sigma^2=\frac E4\coth\frac{E}{2kT},\qquad
\sigma^2=\frac{\hbar^2}{2\mu E}\coth\frac{E}{2kT},
\end{equation}
where $\omega=E/\hbar$ was used. With a rough quantum of 60 meV and $T=300$ K, $\sigma=0.055$. Separation then lies about $4.5\sigma$ from the mean, and Eq.~(\ref{eq:thermal}) applies. The added volume is
\begin{equation}
\frac{\pi(2.35)(0.055)^2}{4}=0.0056\ \text{\AA}^3,
\end{equation}
which raises the mean share from 1.34 to 1.40 percent.

The instantaneous variation is much larger. The share is 1.98 percent when the bond is shorter by $\sigma$ and 0.82 percent when it is longer by $\sigma$. The linear term drops out of the mean but dominates the swing. In a molecular-dynamics run the spheres move with the nuclei, so the static 1.3 percent describes the average geometry and not each snapshot.

\section{Why the volume share is not an error estimate}

\subsection*{Corrections that fade at the edge}

The augmentation correction is the difference between a true and a smooth partial wave, and it goes to zero at the matching radius. The lens samples just this outer region. To see the consequence, take the illustrative weight
\begin{equation}
g(r)=\left(1-\frac{r^2}{R^2}\right)^2 ,
\end{equation}
which belongs to no particular PAW dataset, and ask what share $f_g$ of its volume integral lies in one lens.

A point at distance $r$ from the first atom and angle $\theta$ from the bond is inside the second sphere if $r^2+d^2-2rd\cos\theta<R^2$. The shell of radius $r$ therefore has inside the neighbour the area
\begin{align}
A(r)&=2\pi r^2\left(1-\frac{r^2+d^2-R^2}{2rd}\right)\\
&=\frac{\pi r}{d}\left[R^2-(d-r)^2\right],\qquad d-R<r<R .
\end{align}
Integrating $A(r)$ alone recovers $f=1.342$ percent by a different slicing of the lens.

For the weighted share, measure lengths in units of $R$ and set $r=1-t$. Then $d=2-2\delta$, and $t$ runs from $0$ to $2\delta$. With $u=2\delta-t$ one has $d-r=1-u$, so
\begin{equation}
A=\frac{\pi(1-t)(2u-u^2)}{2(1-\delta)}
\simeq\pi u\left(1-t-\frac u2+\delta\right)=\pi u\left(1-\frac t2\right),
\end{equation}
since $u/2=\delta-t/2$. The weight is $g=(2t-t^2)^2\simeq4t^2(1-t)$. To first relative order the product is $4\pi u t^2(1-3t/2)$, and
\begin{align}
\int_0^{2\delta}gA\,dt&\simeq4\pi\left[\frac{(2\delta)^4}{12}-\frac32\,\frac{(2\delta)^5}{20}\right]\\
&=\frac{16\pi}{3}\delta^4\left(1-\frac{9\delta}{5}\right).
\end{align}
The integral over the whole sphere is
\begin{equation}
4\pi\int_0^1r^2(1-r^2)^2dr=4\pi\left(\frac13-\frac25+\frac17\right)=\frac{32\pi}{105}.
\end{equation}
The ratio is
\begin{equation}
f_g\simeq\frac{35}{2}\,\delta^4\left(1-\frac{9\delta}{5}\right).
\end{equation}
For silicon the leading term gives 0.150 percent and the corrected form 0.124 percent. Numerical integration without expansion gives 0.125 percent, about eleven times less than $f$. The two extra powers of $\delta$ come from the quadratic vanishing of $g$ at the edge. A correction that fades more slowly would leave a larger share in the lens.

\subsection*{Charge that gathers on the bond}

A second effect acts the other way: the lens sits at the middle of a covalent bond. Its electron content was estimated from disilane, Si$_2$H$_6$, at the Hartree--Fock/def2-SVP level, with the Si--Si distance set to 2.35, Si--H set to 1.48 and idealized tetrahedral angles. This calculation omits electron correlation and the crystal surroundings, and its basis is small. The larger def2-TZVPP basis raises the electron content of the lens by about 1 percent, while the PBE density functional in the original basis lowers it by about 8 percent. The further digits in the numerical output therefore belong to this one model and not to silicon.

In this model the lens holds about 0.07 electrons. The mean valence density of the crystal, $32/a^3=0.200$ \AA$^{-3}$, would place only $0.200\times0.1235=0.025$ electrons there. The molecular bond thus puts nearly three times as much charge in the lens as a uniform distribution would. A small lens is not an empty one, and neither $f$ nor $f_g$ can be read as an error in the total energy.

\section{Reading the result for real silicon calculations}

The bond length and the lattice constant are close to those of crystalline silicon. The radius of 1.30 is an illustrative choice and stands for no particular PAW dataset. Any radius below $d/2=1.175$ gives no overlap at this bond length. Real calculations also depart from the single sharp sphere assumed here, since a dataset may use different radii for partial waves, projectors and compensation charges, and the overlap must be evaluated for the radius in question. Even at a fixed radius, thermal motion at 300 K moves the share between about 0.8 and 2.0 percent within one standard deviation of the bond length. Whether an overlap of this size is harmless depends on the dataset and on the property sought. A practical check is to repeat the calculation with a dataset of smaller radius, keeping the functional and structure fixed and converging the basis anew. Any change in the result can also come from other differences between the two datasets, so it does not isolate the effect of overlap. The remaining figures are in the numerical output below.

\section*{Computed results}
\begin{verbatim}
Sphere radius R: 1.30 angstrom
Bond length d: 2.35 angstrom
Ratio x = d/(2R): 0.90385
Gap delta = 1 - x: 0.09615
Cap height: 0.125 angstrom
Lens disc radius: 0.556 angstrom
Lens volume: 0.1235 angstrom^3
Sphere volume: 9.2028 angstrom^3
Overlap share f: 1.342 percent of one sphere
Share from shell integration: 1.342 percent
Hand estimate 3 delta^2/2: 1.387 percent
Hand estimate is too high by: 3.3 percent of f
Linear overlap (2R-d)/d: 10.6 percent
Cubic lattice constant a: 5.427 angstrom
Second-neighbour distance: 3.838 angstrom
Sphere share in four lenses, 4f: 5.37 percent
Crystal covered twice, formula: 1.237 percent
Crystal covered twice, grid: 1.233 percent
Crystal covered, formula: 44.82 percent
Crystal covered, grid: 44.82 percent
Largest number of spheres at a grid point: 2
Sensitivity d ln f/d ln R: 18.49
f for R = 1.25 angstrom: 0.53 percent
f for R = 1.35 angstrom: 2.41 percent
Temperature: 300 K
Bond-stretch quantum (rough): 60 meV
Silicon atomic mass: 28.085 u
Thermal bond spread sigma: 0.0550 angstrom
Sigma from grid diagonalization: 0.0550 angstrom
Thermal mean of f: 1.403 percent
f at d - sigma: 1.98 percent
f at d + sigma: 0.82 percent
Fading function, share in one lens: 0.1251 percent
Ratio of f to that share: 10.7
Si-H length in disilane (chosen): 1.48 angstrom
Disilane density at bond centre: 0.684 e/angstrom^3
Crystal mean valence density: 0.200 e/angstrom^3
Electrons in lens, disilane HF: 0.0705
Electrons in lens, uniform density: 0.0247
Ratio of the two: 2.85
\end{verbatim}
